**Reciprocity test for the zero-order reflectance of tilted lines**

The program tests \(r_0(s)=r_0(-s)\) and \(r_0(\tau)=r_0(-\tau)\), where \(r_0\) is the zero-order reflection amplitude, \(s\) the sine of the incidence angle and \(\tau\) the line tilt. It solves absorbing silicon gratings by rigorous coupled waves, after asserting agreement with the thin-film formula and energy balance in lossless gratings. For both polarizations it asserts the two equalities, a vanishing reciprocity integral at every slice boundary, and a different absorption split at opposite angles. It also asserts the quadratic tilt response of the reflectance, the pairing rule for order +1, and the odd, nearly linear imbalance of the first orders at normal incidence. A fine-line film tests the transmission phase to within 8%; the output shows −0.1727 rad against a predicted −0.1810 rad. Flat anisotropic half-spaces show that the cross-polarized magnitudes exchange when the tilt reverses, and that a gyrotropic tensor breaks the equality. The last lines give the sizes of effects left out of the main example, of which the native oxide is the largest.

## Numerical check

```python
"""
Result under test: in the planar mount the zero-order reflection amplitude of
a reciprocal grating obeys r0(s) = r0(-s), s = sin(incidence angle), even for
tilted absorbing lines. With the mirror x -> -x it is therefore even in tilt.

Symbols: z points down, time factor exp(-i w t), lengths in nm, k0 = 2 pi/wave.
F = Ey (polarization s) or Hy (polarization p); G = a dF/d(k0 z), with a = 1
for s and a = 1/permittivity for p. tilt > 0 moves the line to +x with depth.
Gratings are solved by rigorous coupled waves in thin horizontal slices.
Flat anisotropic half-spaces are solved by a 4x4 first-order Maxwell system.
"""
import numpy as np
from scipy import constants as const

WAVE = 400.0
INDEX = 5.6 + 0.4j
SILICON = INDEX**2
PITCH, WIDTH, HEIGHT = 200.0, 80.0, 150.0
TILT, ANGLE = 2.0, 60.0
SINE = np.sin(np.radians(ANGLE))
WIDE_PITCH = 600.0
ORDERS, SLICES = 12, 20


def fourier_matrix(segments, pitch, size, power):
    """Toeplitz matrix of permittivity**power; air outside the segments."""
    n = np.arange(-(size - 1), size)
    coef = (n == 0).astype(complex)
    for left, right, eps in segments:
        fill = (right - left) / pitch
        phase = np.exp(-1j * np.pi * n * (left + right) / pitch)
        coef += (eps**power - 1) * fill * np.sinc(n * fill) * phase
    i = np.arange(size)
    return coef[i[:, None] - i[None, :] + size - 1]


def slice_modes(segments, pitch, kx, pol):
    eps = fourier_matrix(segments, pitch, len(kx), 1)
    one = np.eye(len(kx))
    if pol == "s":
        a = one
        second = np.diag(kx**2) - eps
    else:
        a = fourier_matrix(segments, pitch, len(kx), -1)
        second = kx[:, None] * np.linalg.inv(eps) * kx[None, :] - one
    values, w = np.linalg.eig(np.linalg.solve(a, second))
    gamma = np.sqrt(-values.astype(complex))
    gamma = np.where(gamma.imag < 0, -gamma, gamma)
    return w, (a @ w) * (1j * gamma)[None, :], gamma


def solve_grating(sine, pol, layers, pitch=PITCH, substrate=SILICON,
                  orders=ORDERS, extra=0):
    """layers from top: (thickness, lateral shift, segments).

    Harmonics run from -orders to orders + extra. Reversing a path through
    diffraction order m maps harmonic n to m - n, so extra = m keeps the
    truncated set closed under reversal.
    """
    n = np.arange(-orders, orders + 1 + extra)
    kx = sine + n * WAVE / pitch
    q_air = np.sqrt(1 - kx**2 + 0j)
    q_sub = np.sqrt(substrate - kx**2 + 0j)
    one = np.eye(len(n))
    admittance = np.diag(1j * q_sub / (1 if pol == "s" else substrate))
    admittances, transfers, cache = [admittance], [], {}
    for thickness, shift, segments in reversed(layers):
        if segments not in cache:
            cache[segments] = slice_modes(segments, pitch, kx, pol)
        w, v, gamma = cache[segments]
        d = np.exp(-2j * np.pi * n * shift / pitch)
        local = d.conj()[:, None] * admittance * d[None, :]
        rho = np.linalg.solve(v + local @ w, v - local @ w)
        x = np.exp(2j * np.pi * gamma * thickness / WAVE)
        back = x[:, None] * rho * x[None, :]
        top_inverse = np.linalg.inv(w @ (one + back))
        local_top = v @ (one - back) @ top_inverse
        down = ((w @ (one + rho)) * x[None, :]) @ top_inverse
        admittance = d[:, None] * local_top * d.conj()[None, :]
        transfers.append(d[:, None] * down * d.conj()[None, :])
        admittances.append(admittance)
    incident = (n == 0).astype(complex)
    r = np.linalg.solve(np.diag(1j * q_air) + admittance,
                        1j * q_air * incident - admittance @ incident)
    fields = [incident + r]
    for down in reversed(transfers):
        fields.append(down @ fields[-1])
    partners = [y @ f for y, f in zip(reversed(admittances), fields)]
    q0 = q_air[orders].real
    return {
        "r0": r[orders], "R0": abs(r[orders])**2,
        "eff": abs(r)**2 * q_air.real / q0,
        "flux_sub": np.vdot(fields[-1], partners[-1]).imag / q0,
        "t0": fields[-1][orders], "F": fields, "G": partners,
    }


def line_layers(tilt, eps=SILICON, width=WIDTH, height=HEIGHT,
                slices=SLICES, oxide=0.0, pitch=PITCH):
    slope = np.tan(np.radians(tilt))
    half = width / 2
    core = (-half, half, eps)
    glass = 1.47**2
    segments = (core,)
    if oxide:
        segments = ((-half - oxide, -half, glass), core,
                    (half, half + oxide, glass))
    body = height - oxide
    step = body / slices
    layers = [(step, (j + 0.5) * step * slope, segments)
              for j in range(slices)]
    if oxide:
        cap = ((-half - oxide, half + oxide, glass),)
        floor = (core, (half, pitch - half, glass))
        layers = ([(oxide, -0.5 * oxide * slope, cap)] + layers
                  + [(oxide, (height - 0.5 * oxide) * slope, floor)])
    return layers


def flat_reflection(sine, eps):
    """2x2 amplitudes [out, in], order (s, p), of an absorbing half-space."""
    ez = np.array([-eps[2, 0], -eps[2, 1], 0, -sine]) / eps[2, 2]
    ex, ey, hx, hy = np.eye(4)
    dx = eps[0, 0] * ex + eps[0, 1] * ey + eps[0, 2] * ez
    dy = eps[1, 0] * ex + eps[1, 1] * ey + eps[1, 2] * ez
    system = np.array([hy + sine * ez, -hx, sine**2 * ey - dy, dx])
    values, vectors = np.linalg.eig(system)
    down = vectors[:, np.argsort(values.imag)[-2:]]
    c = np.sqrt(1 - sine**2)
    inc = np.array([[0, 1, -c, 0], [c, 0, 0, 1]], complex).T
    ref = np.array([[0, 1, c, 0], [-c, 0, 0, 1]], complex).T
    return np.linalg.solve(np.hstack([ref, -down]), -inc)[:2]


def fine_line_tensor(tilt, azimuth, eps, fill):
    """Permittivity of lines much finer than the wavelength."""
    along = fill * eps + 1 - fill
    across = 1 / (fill / eps + 1 - fill)
    t, f = np.radians(tilt), np.radians(azimuth)
    normal = np.array([np.cos(t) * np.cos(f), np.cos(t) * np.sin(f),
                       -np.sin(t)])
    return along * np.eye(3) + (across - along) * np.outer(normal, normal)


# Solver check: uniform film against the thin-film formula.
film, base, thick = 4 + 0.3j, 2.25, 90.0
for pol in "sp":
    got = solve_grating(SINE, pol, [(thick, 0.0, ((0.0, PITCH, film),))],
                        substrate=base)["r0"]
    eps3 = np.array([1, film, base], complex)
    q3 = np.sqrt(eps3 - SINE**2)
    y3 = q3 if pol == "s" else q3 / eps3
    r01 = (y3[0] - y3[1]) / (y3[0] + y3[1])
    r12 = (y3[1] - y3[2]) / (y3[1] + y3[2])
    trip = np.exp(4j * np.pi * q3[1] * thick / WAVE)
    assert abs(got - (r01 + r12 * trip) / (1 + r01 * r12 * trip)) < 1e-9

# Solver check: energy balance without absorption, several orders present.
for pol in "sp":
    out = solve_grating(0.3, pol, line_layers(10, eps=4.0),
                        pitch=WIDE_PITCH, substrate=2.25)
    assert abs(out["eff"].sum() + out["flux_sub"] - 1) < 1e-8

print(f"wavelength {WAVE:.0f} nm, silicon index {INDEX:.1f}")
print(f"pitch {PITCH:.0f}, width {WIDTH:.0f}, height {HEIGHT:.0f} nm")
print(f"tilt {TILT:.1f} deg, incidence +/-{ANGLE:.0f} deg")
print(f"line shift top to bottom {HEIGHT*np.tan(np.radians(TILT)):.2f} nm")
edge = WAVE / (1 + SINE)
assert PITCH < edge
print(f"largest pitch with zero order only {edge:.1f} nm")
print(f"harmonics -{ORDERS}..{ORDERS}, slices {SLICES}")

# Main result, conserved reciprocity integral, and unequal near fields.
for pol in "sp":
    plus = solve_grating(SINE, pol, line_layers(TILT))
    minus = solve_grating(-SINE, pol, line_layers(TILT))
    reverse = solve_grating(SINE, pol, line_layers(-TILT))
    assert abs(plus["r0"] - minus["r0"]) < 1e-9
    assert abs(plus["r0"] - reverse["r0"]) < 1e-9
    worst = 0.0
    for f1, g1, f2, g2 in zip(plus["F"], plus["G"], minus["F"], minus["G"]):
        total = np.sum(f1 * g2[::-1] - g1 * f2[::-1])
        scale = np.sum(abs(f1 * g2[::-1]) + abs(g1 * f2[::-1]))
        worst = max(worst, abs(total) / scale)
    assert worst < 1e-8
    assert abs(plus["flux_sub"] - minus["flux_sub"]) > 1e-5
    print(f"{pol}: R0(+60) {plus['R0']:.6f}, R0(-60) {minus['R0']:.6f}")
    print(f"{pol}: R0(+60) with opposite tilt {reverse['R0']:.6f}")
    print(f"{pol}: |r0(+60)-r0(-60)| {abs(plus['r0']-minus['r0']):.0e}")
    print(f"{pol}: largest relative reciprocity integral {worst:.0e}")
    for name, res in (("+60", plus), ("-60", minus)):
        lines = 1 - res["R0"] - res["flux_sub"]
        print(f"{pol} {name}: absorbed lines {lines:.5f}, "
              f"substrate {res['flux_sub']:.5f}")
    R = {t: solve_grating(SINE, pol, line_layers(t))["R0"]
         for t in (0, 0.5, 1, 2, 4)}
    ratio = (R[1] - R[0]) / (R[0.5] - R[0])
    assert abs(ratio - 4) < 0.2
    print(f"{pol}: R0 change at tilt 1, 2, 4 deg: "
          + ", ".join(f"{R[t]-R[0]:.2e}" for t in (1, 2, 4)))
    print(f"{pol}: change ratio, tilt 1 to 0.5 deg {ratio:.3f}")
    fine = [solve_grating(SINE, pol, line_layers(t, slices=40),
                          orders=24)["R0"] for t in (0, TILT)]
    assert abs(fine[1] - plus["R0"]) < 0.01
    print(f"{pol}: finer grid R0 {fine[1]:.6f}, "
          f"tilt change {fine[1]-fine[0]:.2e}")

# Wider pitch: equality survives, total absorption does not match.
wide = dict(pitch=WIDE_PITCH, orders=22)
zero = wide["orders"]
print(f"wide pitch {WIDE_PITCH:.0f} nm, s polarization:")
a, b = [solve_grating(x, "s", line_layers(TILT), **wide)
        for x in (SINE, -SINE)]
assert abs(a["r0"] - b["r0"]) < 1e-9
loss = [1 - x["eff"].sum() for x in (a, b)]
assert abs(loss[0] - loss[1]) > 1e-5
print(f"R0(+60) {a['R0']:.6f}, R0(-60) {b['R0']:.6f}")
print(f"total absorbed +60: {loss[0]:.5f}, -60: {loss[1]:.5f}")

# General pairing of order +1. One extra harmonic makes the truncated set
# closed under path reversal; without it a truncation mismatch remains.
start = -0.2
partner = -start - WAVE / WIDE_PITCH
pair, uneven = [[solve_grating(x, "s", line_layers(TILT), extra=more,
                               **wide)["eff"][zero + 1]
                 for x in (start, partner)] for more in (1, 0)]
assert abs(pair[0] - pair[1]) < 1e-9
print(f"order +1 at sine {start:.4f}: {pair[0]:.6f}")
print(f"order +1 at sine {partner:.4f}: {pair[1]:.6f}")
print(f"mismatch with unpaired harmonics {abs(uneven[0]-uneven[1]):.0e}")

# The imbalance of first orders at normal incidence reveals the tilt sign.
imbalance = {}
for t in (-2, 1, 2):
    e = solve_grating(0.0, "s", line_layers(t), **wide)["eff"]
    imbalance[t] = e[zero + 1] - e[zero - 1]
    print(f"normal, tilt {t:+d} deg: e+1 {e[zero+1]:.6f}, "
          f"e-1 {e[zero-1]:.6f}")
assert abs(imbalance[2] + imbalance[-2]) < 1e-9
assert abs(imbalance[2]) > 1e-5
assert abs(imbalance[2] / imbalance[1] - 2) < 0.2
print(f"imbalance ratio, tilt 2 to 1 deg {imbalance[2]/imbalance[1]:.3f}")

# Fine-line medium predicts an odd transmission phase; grating solver tests it.
fine_pitch, film_height, film_tilt, film_eps = 4.0, 100.0, 30.0, 2.25
stack = line_layers(film_tilt, eps=film_eps, width=fine_pitch / 2,
                    height=film_height, slices=600)
p, m = [solve_grating(x, "p", stack, pitch=fine_pitch, substrate=1.0,
                      orders=16) for x in (SINE, -SINE)]
# Tangential wavenumbers above 1000 k0 amplify rounding in this stack.
assert abs(p["r0"] - m["r0"]) < 1e-6
phase = np.angle(p["t0"] / m["t0"])
tensor = fine_line_tensor(film_tilt, 0, film_eps, 0.5)
predicted = (-4 * np.pi * film_height / WAVE * SINE
             * tensor[0, 2] / tensor[2, 2])
# Tolerance covers finite pitch, staircase walls and finite harmonics.
assert abs(phase / predicted - 1) < 0.08
print(f"film: pitch {fine_pitch:.0f}, height {film_height:.0f} nm, "
      f"tilt {film_tilt:.0f} deg, eps {film_eps}")
print(f"transmission phase +60 minus -60: {phase:.4f} rad")
print(f"fine-line prediction {predicted:.4f} rad")

# Conical mount in the fine-line limit, azimuth 45 degrees.
fill = WIDTH / PITCH
up, dn = [flat_reflection(SINE, fine_line_tensor(t, 45, SILICON, fill))
          for t in (TILT, -TILT)]
assert np.max(abs(np.diag(up) - np.diag(dn))) < 1e-9
assert abs(abs(up[0, 1]) - abs(dn[1, 0])) < 1e-9
assert abs(abs(up[0, 1]) - abs(up[1, 0])) > 1e-5
print("fine-line half-space, azimuth 45 deg:")
for name, r in (("+2", up), ("-2", dn)):
    print(f"tilt {name} deg: |r_sp| {abs(r[0,1]):.5f}, "
          f"|r_ps| {abs(r[1,0]):.5f}")


def gyrotropic_difference(g):
    eps = SILICON * np.eye(3, dtype=complex)
    eps[0, 2], eps[2, 0] = 1j * g, -1j * g
    return (abs(flat_reflection(SINE, eps)[1, 1])**2
            - abs(flat_reflection(-SINE, eps)[1, 1])**2)


strong = gyrotropic_difference(3.0)
assert abs(strong) > 1e-4 and abs(gyrotropic_difference(0.0)) < 1e-12
print(f"flat, gyrotropy 3: Rp(+60)-Rp(-60) {strong:.2e}")


# Sizes of neglected effects for p polarization.
def reflectance_p(angle=ANGLE, **options):
    return solve_grating(np.sin(np.radians(angle)), "p",
                         line_layers(TILT, **options))["R0"]


reference = reflectance_p()
print("neglected effects, change of p reflectance:")
print(f"angle error 0.05 deg: {reflectance_p(ANGLE+0.05)-reference:.2e}")
cone = np.mean([reflectance_p(x) for x in np.linspace(57, 63, 7)])
print(f"mean of seven angles, 57..63 deg: {cone-reference:.2e}")
coated = [solve_grating(x, "p", line_layers(TILT, oxide=2.0))["r0"]
          for x in (SINE, -SINE)]
assert abs(coated[0] - coated[1]) < 1e-9
print(f"native oxide 2 nm: {abs(coated[0])**2-reference:.2e}")
warm = (INDEX + 0.02)**2
changed = solve_grating(SINE, "p", line_layers(TILT, eps=warm),
                        substrate=warm)["R0"]
print(f"index rise 0.02: {changed-reference:.2e}")
az = [abs(flat_reflection(SINE, fine_line_tensor(TILT, f, SILICON,
                                                fill))[1, 1])**2
      for f in (0, 0.1)]
print(f"azimuth error 0.1 deg (fine-line): {az[1]-az[0]:.1e}")
field = 50e-6
cyclotron = const.e * field / const.m_e
optical = 2 * np.pi * const.c / (WAVE * 1e-9)
earth = gyrotropic_difference(abs(SILICON) * cyclotron / optical)
print(f"field {field*1e6:.0f} uT, flat, +/-60 split: {abs(earth):.0e}")
print("checks complete")
```

Printed output:

```
wavelength 400 nm, silicon index 5.6+0.4j
pitch 200, width 80, height 150 nm
tilt 2.0 deg, incidence +/-60 deg
line shift top to bottom 5.24 nm
largest pitch with zero order only 214.4 nm
harmonics -12..12, slices 20
s: R0(+60) 0.594672, R0(-60) 0.594672
s: R0(+60) with opposite tilt 0.594672
s: |r0(+60)-r0(-60)| 2e-15
s: largest relative reciprocity integral 3e-15
s +60: absorbed lines 0.36156, substrate 0.04377
s -60: absorbed lines 0.36203, substrate 0.04330
s: R0 change at tilt 1, 2, 4 deg: -4.34e-05, -1.74e-04, -7.04e-04
s: change ratio, tilt 1 to 0.5 deg 4.003
s: finer grid R0 0.594740, tilt change -1.73e-04
p: R0(+60) 0.203757, R0(-60) 0.203757
p: R0(+60) with opposite tilt 0.203757
p: |r0(+60)-r0(-60)| 2e-14
p: largest relative reciprocity integral 2e-14
p +60: absorbed lines 0.54455, substrate 0.25169
p -60: absorbed lines 0.56483, substrate 0.23141
p: R0 change at tilt 1, 2, 4 deg: -4.19e-04, -1.67e-03, -6.59e-03
p: change ratio, tilt 1 to 0.5 deg 3.997
p: finer grid R0 0.204915, tilt change -1.44e-03
wide pitch 600 nm, s polarization:
R0(+60) 0.162196, R0(-60) 0.162196
total absorbed +60: 0.53187, -60: 0.52721
order +1 at sine -0.2000: 0.161304
order +1 at sine -0.4667: 0.161304
mismatch with unpaired harmonics 5e-06
normal, tilt -2 deg: e+1 0.147535, e-1 0.152618
normal, tilt +1 deg: e+1 0.151437, e-1 0.148883
normal, tilt +2 deg: e+1 0.152618, e-1 0.147535
imbalance ratio, tilt 2 to 1 deg 1.990
film: pitch 4, height 100 nm, tilt 30 deg, eps 2.25
transmission phase +60 minus -60: -0.1727 rad
fine-line prediction -0.1810 rad
fine-line half-space, azimuth 45 deg:
tilt +2 deg: |r_sp| 0.23192, |r_ps| 0.22639
tilt -2 deg: |r_sp| 0.22639, |r_ps| 0.23192
flat, gyrotropy 3: Rp(+60)-Rp(-60) -3.35e-03
neglected effects, change of p reflectance:
angle error 0.05 deg: 2.52e-04
mean of seven angles, 57..63 deg: 1.17e-03
native oxide 2 nm: -8.42e-03
index rise 0.02: 6.22e-03
azimuth error 0.1 deg (fine-line): -3.8e-07
field 50 uT, flat, +/-60 split: 6e-11
checks complete
```
